# Bracketing the saturation current of a diffused emitter

**Lecturer:** Here is the problem. A phosphorus emitter in silicon has an erfc profile, a junction 1 µm below the surface, and an oxide on top. Find two-sided bounds on its hole saturation current density $J_{0E}$ at 300 K without solving the hole diffusion equation.

Let $x$ run from the emitter-side edge of the depletion region, $x=0$, to the oxide interface, $x=W$. With a uniform acceptor background $N_A$, the net donor density is

$$N(x)=N_s\,\mathrm{erfc}\!\left(\frac{W-x}{\lambda}\right)-N_A .$$

The length $\lambda$ follows from $N_s\,\mathrm{erfc}(x_j/\lambda)=N_A$, where $x_j$ is the junction depth. The band gap is the compiled 300 K value $E_g=$ 1.12 eV (Wing 2021). The other parameters are assumed and define a model emitter:

| Assumed parameter | Value |
|---|---|
| Surface donor density $N_s$ | 10¹⁹ cm⁻³ |
| Acceptor background $N_A$ | 10¹⁷ cm⁻³ |
| Quasi-neutral width $W$, held fixed | 0.9 µm |
| Hole diffusivity $D$ | 4 cm²/s |
| Surface recombination velocity $S$ | 2000 cm/s |
| Mean density of states $N_m=\sqrt{N_cN_v}$ | 2.5 × 10¹⁹ cm⁻³ |
| Gap-narrowing energy $E_1$ | 14 meV |
| Gap-narrowing reference density $N_r$ | 10¹⁷ cm⁻³ |
| Low-doping lifetime $\tau_0$ | 10 µs |
| Auger coefficient $C$ | 3 × 10⁻³¹ cm⁶/s |

The model relations are

$$n_i=N_m e^{-E_g/2k_BT},\quad n_{ie}^2=n_i^2\left(1+\frac{N}{N_r}\right)^{E_1/k_BT},\quad p_0=\frac{n_{ie}^2}{N},\quad \frac1\tau=\frac1{\tau_0}+CN^2 .$$

## What is being minimised?

**Student:** The doping, the gap and the lifetime all vary with position. What equation do the holes obey?

**Lecturer:** Assume steady state, low injection, Boltzmann statistics for holes, the Einstein relation, and a flat electron quasi-Fermi level. Then $p/p_0=\exp[(E_{Fn}-E_{Fp})/k_BT]$. Counting current towards the surface as positive,

$$J_p=\mu_p\,p\,\frac{dE_{Fp}}{dx}=-qDp_0\frac{d}{dx}\frac{p}{p_0}.$$

Let $qV$ be the quasi-Fermi separation at $x=0$, with $V\neq0$, and define

$$u=\frac{p/p_0-1}{e^{qV/k_BT}-1},\qquad J_p(0)=J_{0E}\left(e^{qV/k_BT}-1\right).$$

Volume recombination at the rate $(p-p_0)/\tau$ and surface recombination at the rate $S(p-p_0)$ give

$$(Dp_0u')'=\frac{p_0u}{\tau},\qquad u(0)=1,\qquad -Dp_0u'\big|_W=Sp_0(W)u(W),$$

and $J_{0E}=-qDp_0u'\big|_0$.

**Student:** That is still a differential equation with variable coefficients. You promised not to solve it.

**Lecturer:** We turn it into a minimum. For functions $v$ and $w$ on the emitter, define

$$T(v,w)=q\int_0^W Dp_0v'w'\,dx+qSp_0(W)v(W)w(W),$$

$$P(v,w)=q\int_0^W\frac{p_0vw}{\tau}\,dx,\qquad F=T+P .$$

Write $F[v]$ for $F(v,v)$, and likewise for $T$ and $P$. Integrate the first term of $F(u,w)$ by parts. The differential equation cancels the volume terms, and the surface condition cancels the terms at $W$. What remains is

$$F(u,w)=J_{0E}\,w(0).\tag{1}$$

Setting $w=u$ gives $F[u]=J_{0E}$. Now take any trial function $v=u+w$ with $v(0)=1$, so that $w(0)=0$. By (1) the cross term vanishes:

$$F[v]=J_{0E}+F[w]\ \ge\ J_{0E}.\tag{2}$$

So $J_{0E}$ is the minimum of $F[v]$ over trial functions with $v(0)=1$.

**Student:** Why should I trust a trial function that is wrong everywhere except at the edge?

**Lecturer:** Because the excess in (2) is quadratic in the error $w$. Halve the error function and the excess falls by a factor of four. Its sign is also known, since $D$, $p_0$, $\tau$ and $S$ are positive.

## The two bounds

**Student:** A minimum gives me upper bounds. Where does a lower one come from?

**Lecturer:** From deleting the volume recombination, which is a positive term. The minimum of $T[v]$ with $v(0)=1$ belongs to the transparent emitter, whose hole current is the same at every $x$. Define

$$r(x)=\int_0^x\frac{dx'}{qDp_0(x')} .$$

Constant current means $-qDp_0u_{tr}'=J_{tr}$, so $u_{tr}=1-J_{tr}r(x)$. The surface condition is $qSp_0(W)u_{tr}(W)=J_{tr}$. Eliminating $u_{tr}(W)$,

$$\frac1{J_{tr}}=r(W)+\frac1{qSp_0(W)} .\tag{3}$$

Since $T[u]\ge J_{tr}$ and $P[u]\ge0$, we have $J_{0E}=T[u]+P[u]\ge J_{tr}$. Using $u_{tr}$ as the trial function in (2) gives the other side:

$$J_{tr}\le J_{0E}\le J_{tr}+R,\qquad R=q\int_0^W\frac{p_0u_{tr}^2}{\tau}\,dx .\tag{4}$$

**Student:** Isn't that circular? You use a solution without recombination to estimate recombination.

**Lecturer:** The trial function need not satisfy the diffusion equation. Inequality (2) asks for $u_{tr}(0)=1$ and finite integrals, and $u_{tr}$ meets both.

## Numbers

**Student:** Then let me put in the data. The junction condition gives $\lambda=$ 0.549 µm, and the gap gives $n_i=$ 9.78 × 10⁹ cm⁻³. At the two ends I find:

| | Depletion edge, $x=0$ | Oxide interface, $x=W$ |
|---|---|---|
| $N$ (cm⁻³) | 1.04 × 10¹⁷ | 9.90 × 10¹⁸ |
| $p_0$ (cm⁻³) | 1350 | 117 |
| $\tau$ (µs) | 9.68 | 0.0339 |

**Lecturer:** Now the two terms of (3). Their unit is cm²/A, because $u$ has no unit.

**Student:** Integrating over the profile, $r(W)=$ 6.29 × 10¹¹ cm²/A. The surface term is $1/[qSp_0(W)]=$ 2.67 × 10¹³ cm²/A. The surface term is the larger one, and the reciprocal of the sum is

$J_{tr}=$ 3.66 × 10⁻¹⁴ A/cm².

**Lecturer:** What does that make $u_{tr}$ at the oxide?

**Student:** $u_{tr}(W)=J_{tr}/[qSp_0(W)]=$ 0.977. Putting $u_{tr}(x)$ into the recombination integral gives $R=$ 1.23 × 10⁻¹⁴ A/cm². So (4) reads

3.66 × 10⁻¹⁴ A/cm² ≤ $J_{0E}$ ≤ 4.89 × 10⁻¹⁴ A/cm².

**Student:** But why bother with $u_{tr}$? The constant $v=1$ also satisfies $v(0)=1$.

**Lecturer:** It does, and it gives

$$F[1]=qSp_0(W)+q\int_0^W\frac{p_0}{\tau}\,dx .$$

Here that is 5.01 × 10⁻¹⁴ A/cm². Both of its terms exceed their counterparts in (4): $J_{tr}<qSp_0(W)$ by (3), and $u_{tr}<1$ for $x>0$. The transparent trial function gives the lower, and therefore better, upper bound.

## "That bracket is too wide"

**Student:** The gap between my bounds is 25.1 % of the upper one. I would not call that an answer.

**Lecturer:** Then bound the error of the trial function. Let $w=u_{tr}-u$ and $\delta=F[u_{tr}]-J_{0E}$. By (2), $\delta=F[w]$. Since $w(0)=0$, equation (1) gives $F(u,w)=0$, and its version without recombination gives $T(u_{tr},w)=0$. Therefore

$$\delta=F(u_{tr},w)=P(u_{tr},w).$$

The Cauchy–Schwarz inequality then gives $\delta^2\le R\,P[w]$.

**Student:** You have traded one unknown, $\delta$, for another, $P[w]$.

**Lecturer:** We can control $P[w]$ by using $w(0)=0$ again. Cauchy–Schwarz applied to $w(x)=\int_0^x w'\,dx'$ gives

$$w(x)^2\le r(x)\int_0^x qDp_0w'^2\,dx'\le r(x)\,T[w].$$

Multiply by $qp_0/\tau$ and integrate:

$$P[w]\le\theta\,T[w],\qquad \theta=q\int_0^W\frac{p_0\,r}{\tau}\,dx .$$

The number $\theta$ has no unit. Because $\delta=T[w]+P[w]$, it follows that $P[w]\le\delta\,\theta/(1+\theta)$. Inserting this in $\delta^2\le R\,P[w]$ yields $\delta\le R\,\theta/(1+\theta)$. Since $J_{0E}=J_{tr}+R-\delta$,

$$J_{tr}+\frac{R}{1+\theta}\ \le\ J_{0E}\ \le\ J_{tr}+R .\tag{5}$$

**Student:** So the recombination I threw away comes back, reduced by a factor $1+\theta$. For this profile $\theta=$ 0.00527, and the bounds become

4.8812 × 10⁻¹⁴ A/cm² ≤ $J_{0E}$ ≤ 4.8876 × 10⁻¹⁴ A/cm².

The width is now 0.13 % of the upper bound.

## A check by direct minimisation

**Student:** I still want to see a number that did not come from $u_{tr}$.

**Lecturer:** Divide the emitter into 100 equal intervals and keep $u=1$ at the first node. Replace $u'$ by differences, take $Dp_0$ at the interval midpoints, and use the trapezoidal rule for the recombination integral. $F$ becomes a quadratic form in 100 unknown node values, and its minimum follows from one linear system.

**Student:** That minimum is 4.8828 × 10⁻¹⁴ A/cm². It lies inside the bracket (5).

**Lecturer:** State the result, then.

**Student:** For this model emitter, $J_{0E}$ lies between 4.8812 × 10⁻¹⁴ and 4.8876 × 10⁻¹⁴ A/cm². The premises are steady state, low injection, Boltzmann holes obeying the Einstein relation, a flat electron quasi-Fermi level, a fixed depletion edge, and recombination linear in $p-p_0$. The bounds took integrals over the profile, and no solution of the diffusion equation with recombination.